# Lorenz number of a nondegenerate band with acoustic-phonon scattering: a numerical check

```python
"""
Result under test: a nondegenerate parabolic band with acoustic-phonon
scattering has L = kappa_e/(sigma T) = 2 (kB/e)^2, which is 6/pi^2 (61 %)
of the degenerate value (pi^2/3)(kB/e)^2.
kappa_e: electronic heat conductivity at zero current; sigma: conductivity;
x = E/(kB T), E from the band edge; eta = chemical potential/(kB T);
tau ~ E^r: relaxation time, r = -1/2 for acoustic phonons.
"Reduced" Lorenz numbers are in units of (kB/e)^2.
Silicon parameters are rough typical values, not fitted data.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq

kB, qe, hbar, m0 = const.k, const.e, const.hbar, const.m_e
unit_L = (kB / qe) ** 2


def gauss(a, b, n):
    t, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * t + 0.5 * (a + b), 0.5 * (b - a) * w


def variance(energy, weight):
    mean = np.sum(weight * energy) / np.sum(weight)
    return np.sum(weight * (energy - mean) ** 2) / np.sum(weight)


# Energy grid x = s^2 removes square-root endpoints.
s_nodes, s_weights = gauss(0.0, 7.5, 800)
X = s_nodes ** 2
DX = 2 * s_nodes * s_weights
MAXWELL = DX * np.exp(-X)


# ---- zero-current Boltzmann problem solved in momentum space ----
def lorenz_boltzmann(r, m_t, m_l, axis):
    """Units kB = T = e = 1; density is held fixed along the gradient."""
    k, wk = gauss(0.0, np.sqrt(2 * max(m_t, m_l) * 50), 400)
    c, wc = gauss(-1.0, 1.0, 80)
    k, c = k[:, None], c[None, :]
    energy = k**2 * ((1 - c**2) / (2 * m_t) + c**2 / (2 * m_l))
    if axis == "long":
        v2 = (k * c / m_l) ** 2
    else:
        v2 = k**2 * (1 - c**2) / (2 * m_t**2)
    base = wk[:, None] * wc[None, :] * k**2 * v2 * energy**r

    def occupation(T):
        return T ** (-1.5) * np.exp(-energy / T)

    h = 1e-4
    df_dT = (occupation(1 + h) - occupation(1 - h)) / (2 * h)
    minus_df_dE = occupation(1.0)
    flux_T, heat_T = -np.sum(base * df_dT), -np.sum(base * energy * df_dT)
    flux_F = np.sum(base * minus_df_dE)
    heat_F = np.sum(base * energy * minus_df_dE)
    force = -flux_T / flux_F          # force that stops the current
    return -(heat_T + force * heat_F) / flux_F


for r in (-0.5, 0.0, 1.5):
    assert abs(lorenz_boltzmann(r, 1.0, 1.0, "long") - (r + 2.5)) < 1e-5
L_long = lorenz_boltzmann(-0.5, 0.19, 0.92, "long")
L_trans = lorenz_boltzmann(-0.5, 0.19, 0.92, "trans")
assert abs(L_long - 2) < 1e-5 and abs(L_trans - 2) < 1e-5
acoustic_weight = X * MAXWELL
mean_x = np.sum(acoustic_weight * X) / np.sum(acoustic_weight)
mean_x2 = np.sum(acoustic_weight * X**2) / np.sum(acoustic_weight)
assert abs(mean_x - 2) < 1e-9 and abs(mean_x2 - 6) < 1e-9


# ---- arbitrary degeneracy ----
def lorenz_fermi(eta):
    x, w = gauss(max(0.0, eta - 40), max(0.0, eta) + 45, 600)
    return variance(x, w * x / (4 * np.cosh((x - eta) / 2) ** 2))


def lorenz_polylog(eta):
    li = [mp.re(mp.polylog(j, -mp.exp(eta))) for j in (1, 2, 3)]
    return float(6 * li[2] / li[0] - 4 * (li[1] / li[0]) ** 2)


for eta in (-4.0, -1.0, 0.5, 3.0):
    assert abs(lorenz_fermi(eta) - lorenz_polylog(eta)) < 1e-8
z_small = np.exp(-5.0)
assert abs((lorenz_fermi(-5.0) - 2) / (z_small / 4) - 1) < 0.02
assert abs(lorenz_fermi(40.0) - (np.pi**2 / 3 - np.pi**4 / (9 * 40**2))) < 1e-7
ratio_numeric = lorenz_fermi(-14.0) / lorenz_fermi(300.0)
assert abs(ratio_numeric - 6 / np.pi**2) < 1e-4


# ---- ballistic contact between two nondegenerate reservoirs ----
def reservoir(log_z, T):
    """Particle and energy flux sent into the contact (kB = m = 1)."""
    k, wk = gauss(0.0, 11.0, 300)
    c, wc = gauss(0.0, 1.0, 20)
    flux = np.sum(wc * c) * wk * k**3 * np.exp(log_z - k**2 / (2 * T))
    return np.sum(flux), np.sum(flux * k**2 / 2)


def balanced_reservoir(T):
    """Fugacity set so that the particle flux equals that at T = 1."""
    log_z = np.log(reservoir(0.0, 1.0)[0] / reservoir(0.0, T)[0])
    return reservoir(log_z, T)


h = 1e-3
conductance = (reservoir(h, 1)[0] - reservoir(-h, 1)[0]) / (2 * h)
hot, cold = balanced_reservoir(1 + h), balanced_reservoir(1 - h)
assert abs(hot[0] / cold[0] - 1) < 1e-12      # no net current
L_ballistic = (hot[1] - cold[1]) / (2 * h) / conductance
assert abs(L_ballistic - 2) < 1e-4


# ---- bipolar term: two-band integral against the share formula ----
def bipolar_term(share_n, gap_over_kT):
    return share_n * (1 - share_n) * (gap_over_kT + 4) ** 2


gap_test, mu_test = 16.0, 8.3
E_two = np.concatenate([gap_test + X, -X])
S_two = np.concatenate([X * DX, 0.5 * X * DX])
S_two = S_two / (4 * np.cosh((E_two - mu_test) / 2) ** 2)
share_test = np.sum(S_two[:len(X)]) / np.sum(S_two)
two_band = variance(E_two, S_two)
assert abs(two_band / (2 + bipolar_term(share_test, gap_test)) - 1) < 1e-3

# ---- example: rough typical n-type silicon ----
T = 300.0
donors_cm3, mobility_cm2, lattice_mobility_cm2 = 1e16, 1200.0, 1400.0
m_long, m_trans, valleys, m_hole = 0.92, 0.19, 6, 1.0
sound, density, deform_eV = 9.0e3, 2330.0, 9.0
kappa_lattice, alpha_eV, intervalley_eV = 150.0, 0.5, 0.060
hole_mobility_ratio = 1 / 3
kT = kB * T
kT_eV = kT / qe
m_valley = (m_long * m_trans**2) ** (1 / 3)
m_cond = 3 / (1 / m_long + 2 / m_trans)


def band_states_cm3(mass, count, temp):
    return 2e-6 * count * (mass * m0 * kB * temp / (2 * np.pi * hbar**2)) ** 1.5


Nc = band_states_cm3(m_valley, valleys, T)
# Check Nc by integrating the density of states.
dos = valleys * (2 * m_valley * m0) ** 1.5 / (2 * np.pi**2 * hbar**3)
Nc_direct = 1e-6 * dos * kT**1.5 * np.sum(np.sqrt(X) * MAXWELL)
assert abs(Nc_direct / Nc - 1) < 1e-6
eta_Si = np.log(donors_cm3 / Nc)
L_acoustic = 2 * unit_L
L_sommerfeld = np.pi**2 / 3 * unit_L
sigma_cm = qe * donors_cm3 * mobility_cm2
kappa_e = L_acoustic * sigma_cm * 100 * T
kappa_wrong = L_sommerfeld * sigma_cm * 100 * T


# ---- acoustic rate from the golden rule with real phonon energies ----
def golden_rate(x, v):
    """Momentum-loss rate (1/s) at energy x kT for sound speed v."""
    m = m_valley * m0
    k = np.sqrt(2 * m * x * kT) / hbar
    s, theta = m * v / (hbar * k), hbar * v * k / kT
    total = 0.0
    for emission in (False, True):
        if emission:
            low, high = 0.0, max(0.0, 2 * (1 - s))
        else:
            low, high = max(0.0, 2 * (s - 1)), 2 * (1 + s)
        if high <= low:
            continue
        u, w = gauss(low, high, 40)
        number = 1 / np.expm1(theta * u)
        if emission:
            total += np.sum(w * u**3 * (number + 1) * (u / 2 + s))
        else:
            total += np.sum(w * u**3 * number * (u / 2 - s))
    coupling = (deform_eV * qe) ** 2 * hbar / (2 * density * v)
    return coupling * m / (2 * np.pi * hbar**3 * k) * k**3 * total


def elastic_rate(x, v):
    m = m_valley * m0
    return (np.sqrt(2) * m**1.5 * (deform_eV * qe) ** 2 * kT
            * np.sqrt(x * kT) / (np.pi * hbar**4 * density * v**2))


for x in (0.5, 1.0, 4.0):
    assert abs(golden_rate(x, 50.0) / elastic_rate(x, 50.0) - 1) < 1e-3
slope = np.log(golden_rate(4.0, sound) / golden_rate(1.0, sound)) / np.log(4)
assert abs(slope - 0.5) < 0.05
rates = np.array([golden_rate(x, sound) for x in X])
assert np.all(rates > 0)
L_inelastic = variance(X, X**1.5 / rates * MAXWELL)


# ---- other neglected effects, one at a time ----
def lorenz_nonparabolic(a):
    return variance(X, X * (1 + a * X) / (1 + 2 * a * X) ** 2 * MAXWELL)


a_Si = alpha_eV * kT_eV
L_nonpar = lorenz_nonparabolic(a_Si)
k_np, w_np = gauss(1e-3, 15.0, 800)


def energy_np(k):
    return (np.sqrt(1 + 2 * a_Si * k**2) - 1) / (2 * a_Si)


v_np = (energy_np(k_np + 1e-4) - energy_np(k_np - 1e-4)) / 2e-4
direct_np = variance(energy_np(k_np), w_np * v_np**3 * np.exp(-energy_np(k_np)))
assert abs(direct_np - L_nonpar) < 1e-4
assert abs((lorenz_nonparabolic(1e-4) - 2) / (-12e-4) - 1) < 0.02


def mobility_ratio(extra_rate):
    """Mobility relative to acoustic scattering alone (rate sqrt(x))."""
    return np.sum(X**1.5 / (np.sqrt(X) + extra_rate) * MAXWELL)


def lorenz_mixed(extra_rate):
    return variance(X, X**1.5 / (np.sqrt(X) + extra_rate) * MAXWELL)


target_imp = mobility_cm2 / lattice_mobility_cm2
imp = brentq(lambda b: mobility_ratio(b * X**-1.5) - target_imp, 0, 50)
L_impurity = lorenz_mixed(imp * X**-1.5)
w_iv = intervalley_eV / kT_eV
n_iv = 1 / np.expm1(w_iv)
iv_shape = (n_iv * np.sqrt(X + w_iv)
            + (n_iv + 1) * np.sqrt(np.maximum(X - w_iv, 0)))
target_iv = 0.70
iv = brentq(lambda b: mobility_ratio(b * iv_shape) - target_iv, 0, 50)
L_intervalley = lorenz_mixed(iv * iv_shape)


def silicon_bipolar(temp):
    gap = (1.12 - 2.7e-4 * (temp - 300)) * qe / (kB * temp)
    ni2 = (band_states_cm3(m_valley, valleys, temp)
           * band_states_cm3(m_hole, 1, temp) * np.exp(-gap))
    n = (donors_cm3 + np.sqrt(donors_cm3**2 + 4 * ni2)) / 2
    p = ni2 / n
    return bipolar_term(n / (n + hole_mobility_ratio * p), gap), p


T_bipolar = brentq(lambda t: silicon_bipolar(t)[0] - 0.2, 300, 700)

# Mean free path: tau = path/speed, averaged over the Maxwell distribution.
v_thermal = np.sqrt(2 * kT / (m_cond * m0))
tau_per_path = np.sum(X * MAXWELL) / np.sum(X**1.5 * MAXWELL) / v_thermal
path = mobility_cm2 * 1e-4 * m_cond * m0 / qe / tau_per_path
path_formula = (0.75 * mobility_cm2 * 1e-4
                * np.sqrt(2 * np.pi * m_cond * m0 * kT) / qe)
assert abs(path / path_formula - 1) < 1e-6
field_sound = sound * 100 / mobility_cm2

print("REDUCED LORENZ NUMBERS, units (kB/e)^2")
print(f"mean x, mean x^2 (acoustic): {mean_x:.4f}, {mean_x2:.4f}")
print(f"Boltzmann, ellipsoid long/transverse: {L_long:.5f}, {L_trans:.5f}")
print(f"ballistic contact: {L_ballistic:.5f}")
for eta in (-4, -2, 0, 2, 5, 20):
    print(f"eta = {eta:3d}: L = {lorenz_fermi(eta):.4f}")
print(f"Sommerfeld limit pi^2/3: {np.pi**2 / 3:.4f}")
print(f"ratio by quadrature: {ratio_numeric:.4f}; 6/pi^2: {6 / np.pi**2:.4f}")
print("MAIN VALUES")
print(f"kB/e = {kB / qe * 1e6:.3f} uV/K")
print(f"(kB/e)^2 = {unit_L:.4e} W Ohm/K^2")
print(f"L acoustic nondegenerate = {L_acoustic:.4e} W Ohm/K^2")
print(f"L Sommerfeld = {L_sommerfeld:.4e} W Ohm/K^2")
print("SILICON EXAMPLE (rough typical inputs)")
print(f"T = {T:.0f} K, kT = {kT_eV * 1e3:.2f} meV")
print(f"donors = {donors_cm3:.1e} cm^-3, mobility = {mobility_cm2:.0f} cm2/Vs")
print(f"masses long, transverse = {m_long}, {m_trans} m0; valleys = {valleys}")
print(f"valley DOS mass = {m_valley:.3f}, conductivity mass = {m_cond:.3f} m0")
print(f"Nc = {Nc:.3e} cm^-3, eta = {eta_Si:.2f}")
print(f"sigma = {sigma_cm:.3f} S/cm")
print(f"kappa_e = {kappa_e:.3e} W/(m K)")
print(f"kappa_e with Sommerfeld L = {kappa_wrong:.3e} W/(m K)")
print(f"overestimate factor = {kappa_wrong / kappa_e:.3f}")
print(f"lattice kappa (rough input) = {kappa_lattice:.0f} W/(m K)")
print(f"kappa_e / lattice kappa = {kappa_e / kappa_lattice:.2e}")
print("NEGLECTED EFFECTS, reduced L with each one alone (ideal 2)")
print(f"degeneracy: L - 2 = {lorenz_fermi(eta_Si) - 2:.2e}")
print(f"nonparabolicity {alpha_eV} /eV: L = {L_nonpar:.3f}")
print(f"sound speed = {sound / 1e3:.1f} km/s, deformation = {deform_eV:.1f} eV")
print(f"acoustic rate at E = kT, elastic: {elastic_rate(1, sound):.3e} 1/s")
print(f"same with real phonon energies: {golden_rate(1, sound):.3e} 1/s")
print(f"rate exponent from kT to 4 kT: {slope:.4f}")
print(f"phonon inelasticity, crude momentum-loss estimate (overstates the shift): L = {L_inelastic:.3f}")
print(f"intervalley {intervalley_eV * 1e3:.0f} meV, mobility x "
      f"{target_iv:.2f}: L = {L_intervalley:.3f}")
print(f"impurities, mobility {lattice_mobility_cm2:.0f} to "
      f"{mobility_cm2:.0f} cm2/Vs: L = {L_impurity:.3f}")
print(f"hole/electron mobility ratio (rough input) = {hole_mobility_ratio:.2f}")
for temp in (300, 400, 600):
    extra, holes = silicon_bipolar(temp)
    print(f"{temp} K: holes = {holes:.2e} cm^-3, bipolar L = {extra:.2e}")
print(f"bipolar term is 10 % of L at T = {T_bipolar:.0f} K")
print(f"mean free path = {path * 1e9:.1f} nm")
print(f"field for drift = sound speed: {field_sound * 1e-6:.2e} MV/cm")
print("checks complete")
```

Output:

```
REDUCED LORENZ NUMBERS, units (kB/e)^2
mean x, mean x^2 (acoustic): 2.0000, 6.0000
Boltzmann, ellipsoid long/transverse: 2.00000, 2.00000
ballistic contact: 2.00000
eta =  -4: L = 2.0045
eta =  -2: L = 2.0317
eta =   0: L = 2.1721
eta =   2: L = 2.4996
eta =   5: L = 2.9344
eta =  20: L = 3.2628
Sommerfeld limit pi^2/3: 3.2899
ratio by quadrature: 0.6079; 6/pi^2: 0.6079
MAIN VALUES
kB/e = 86.173 uV/K
(kB/e)^2 = 7.4258e-09 W Ohm/K^2
L acoustic nondegenerate = 1.4852e-08 W Ohm/K^2
L Sommerfeld = 2.4430e-08 W Ohm/K^2
SILICON EXAMPLE (rough typical inputs)
T = 300 K, kT = 25.85 meV
donors = 1.0e+16 cm^-3, mobility = 1200 cm2/Vs
masses long, transverse = 0.92, 0.19 m0; valleys = 6
valley DOS mass = 0.321, conductivity mass = 0.258 m0
Nc = 2.744e+19 cm^-3, eta = -7.92
sigma = 1.923 S/cm
kappa_e = 8.566e-04 W/(m K)
kappa_e with Sommerfeld L = 1.409e-03 W/(m K)
overestimate factor = 1.645
lattice kappa (rough input) = 150 W/(m K)
kappa_e / lattice kappa = 5.71e-06
NEGLECTED EFFECTS, reduced L with each one alone (ideal 2)
degeneracy: L - 2 = 9.11e-05
nonparabolicity 0.5 /eV: L = 1.869
sound speed = 9.0 km/s, deformation = 9.0 eV
acoustic rate at E = kT, elastic: 1.694e+12 1/s
same with real phonon energies: 1.679e+12 1/s
rate exponent from kT to 4 kT: 0.5024
phonon inelasticity, crude momentum-loss estimate (overstates the shift): L = 1.990
intervalley 60 meV, mobility x 0.70: L = 1.507
impurities, mobility 1400 to 1200 cm2/Vs: L = 1.973
hole/electron mobility ratio (rough input) = 0.33
300 K: holes = 1.05e+04 cm^-3, bipolar L = 7.86e-10
400 K: holes = 2.76e+09 cm^-3, bipolar L = 1.17e-04
600 K: holes = 9.43e+14 cm^-3, bipolar L = 1.58e+01
bipolar term is 10 % of L at T = 504 K
mean free path = 44.0 nm
field for drift = sound speed: 7.50e-04 MV/cm
checks complete
```
